Arctangent polarization switching from a Lorentzian distribution of logarithmic switching times

A ferroelectric film is poled uniformly to polarization −Ps, and at time t = 0 a constant field favouring +Ps is applied. Polarization is counted positive along this field. The film is divided into many regions of equal area, each of which reverses once, completely, and does not switch back. If p(t) is the fraction of the area reversed by time t, the polarization is

P(t) = −Ps[1 − p(t)] + Ps p(t) = −Ps + 2Ps p(t),

so the switched polarization is

ΔP(t) = P(t) − P(0) = 2Ps p(t).

This excludes the linear dielectric charge, which is estimated separately below. All logarithms are natural. With t1 a reference time, define

x = ln(t/t1),  L(z) = w / [π(z² + w²)].

L is the normalized Lorentzian density of a logarithmic time z measured from ln t1, and w is its half-width at half-maximum. A width quoted in decades is w10 = w/ln 10.

In the nucleation-limited picture a region waits for a reversed nucleus, and the domain grown from it then crosses the region in a time short compared with the wait. The time dependence of the film therefore reflects the spread of waits, not the motion of walls over large distances. The phrase "local switching time" can have two meanings here, and they lead to different results.

In the first, it is the time at which a region actually switches. Let z be the logarithm of that time divided by t1, distributed over the regions with density L. A region has reversed by time t if z < x, and has not if z > x. Its contribution is a unit step, and the area average is

p(t) = ∫_{−∞}^{x} L(z) dz.

Substitute z = wv, so that dz = w dv and z² + w² = w²(v² + 1). The powers of w cancel:

p(t) = (1/π) ∫_{−∞}^{x/w} dv/(1 + v²)
= (1/π)[arctan(x/w) + π/2].

Calling this function C(x), we have

C(x) = 1/2 + (1/π) arctan(x/w),

ΔP(t) = 2Ps {1/2 + (1/π) arctan[ln(t/t1)/w]}.  (1)

This is the arctangent law. With this meaning of the switching time it is exact within the model, for any w > 0. The converse also holds: differentiating p with respect to x returns the density of logarithmic switching times, so an arctangent in ln t implies a Lorentzian.

The parameters can be read from the curve. Since C(0) = 1/2, t1 is the median switching time. Since arctan(±1) = ±π/4, one quarter has switched at t1 exp(−w) and three quarters at t1 exp(w). The time t1 is not the exponential of a mean logarithm, because the Lorentzian has no mean: at large |z| the integrand |z|L(z) falls only as w/(π|z|), and its integral diverges logarithmically.

The same slow tails control the end of switching. For x > 0, arctan(x/w) = π/2 − arctan(w/x), so the unswitched fraction is

1 − C(x) = (1/π) arctan(w/x) ≈ w/(πx),  x ≫ w.

The remainder decreases as the inverse logarithm of time. By the symmetry C(−x) = 1 − C(x), the fraction switched very early, when x is negative and |x| ≫ w, is approximately w/(π|x|).

The switching current follows from dx/dt = 1/t and C′(x) = L(x):

dp/dt = w / {πt[x² + w²]}.  (2)

As t → 0 this rate diverges, although its time integral is the finite fraction C. To see whether there is a current peak, differentiate the part of the denominator that depends on time:

d[t(x² + w²)]/dt = x² + w² + 2x = (x + 1)² + w² − 1.

For w > 1 this is positive at all times, so the rate falls monotonically and has no peak. For w < 1 it is negative between x = −1 − √(1 − w²) and x = −1 + √(1 − w²). The rate then passes through a minimum at the first point and a local maximum at the second. The absence of a current peak is thus compatible with a well-defined median time.

In the second meaning, the Lorentzian describes a characteristic time τ of each region, and nucleation remains random even when τ is known. Let the nucleation rate in a region be the constant 1/τ. The probability S that it has not yet switched obeys dS/dt = −S/τ with S(0) = 1, so S = exp(−t/τ). With z = ln(τ/t1), t/τ = exp(x − z), and the average becomes

p(t) = ∫_{−∞}^{∞} L(z) {1 − exp[−exp(x − z)]} dz.  (3)

The bracket is a smooth step. It rises over a range of order one in x − z, however narrow or broad the Lorentzian may be. Replacing it by a sharp step gives (1) again, now as an approximation that needs w to be large compared with this range. In the opposite limit, w → 0, all regions have τ = t1 and (3) becomes 1 − exp(−t/t1), which is not an arctangent. The rate from (3) is an average of the decaying terms exp(−t/τ)/τ, so it falls monotonically for every w. The current peak found above for w < 1 belongs to the first meaning only, and (1) with w < 1 cannot arise from nucleation at constant rates.

The size of the error can be found without evaluating (3). Write the actual switching time as τs, where s is a random number with density exp(−s), independent of τ. Its logarithm relative to t1 is z + ξ, with ξ = ln s. At fixed ξ, the condition z + ξ < x has probability C(x − ξ). Averaging over ξ, denoted by E, gives

p = E[C(x − ξ)].

The moments of ξ follow from

E[exp(aξ)] = ∫₀^∞ s^a exp(−s) ds = Γ(1 + a).

The product form of the gamma function gives its logarithm as

ln Γ(1 + a) = −γa + Σ_{m=1}^{∞} [a/m − ln(1 + a/m)],

where γ is Euler's constant. For small a each bracket is a²/(2m²) plus terms of order a³, and Σ 1/m² = π²/6. Hence

ln Γ(1 + a) = −γa + (π²/12)a² + O(a³).

The coefficient of a is the mean and that of a²/2 is the variance:

E[ξ] = −γ,  Var ξ = π²/6.

The mean is negative because the logarithm is concave, so E[ln s] < ln E[s] = 0 for any spread of waits with average τ; the value −γ belongs to the exponential wait. Set y = x + γ and δ = ξ + γ, so that x − ξ = y − δ and E[δ] = 0. Taylor's theorem with remainder gives

C(y − δ) = C(y) − δC′(y) + (δ²/2)C″(η),

with η between y and y − δ. On averaging, the linear term vanishes, and therefore

|p − C(y)| ≤ (π²/12) max|C″|.

Differentiating C′(y) = w/[π(y² + w²)] gives

C″(y) = −2wy/[π(y² + w²)²].

The magnitude is stationary where (y² + w²) − 4y² = 0, that is, at y² = w²/3. There y² + w² = 4w²/3, and

max|C″| = (2w²/√3)·9/(16πw⁴) = 3√3/(8πw²).

The result for random nucleation is therefore

p(t) = 1/2 + (1/π) arctan{[ln(t/t1) + γ]/w} + R,
|R| ≤ π√3/(32w²).  (4)

The best leading-order centre is t1 exp(−γ), not t1. Leaving the centre at t1 costs an error of first order in 1/w, about γ/(πw) near the middle of the curve. These values belong to the simple exponential wait. If the survival probability is instead exp[−(t/τ)ⁿ], ξ is replaced by ξ/n, so the shift becomes γ/n and the variance, and with it the bound in (4), is divided by n².

The next term of the expansion is (π²/12)C″(y). It raises p before the centre and lowers it after, so it broadens the curve. At y = w it equals −(π²/12)/(2πw²), while the slope there is C′(w) = 1/(2πw). The 75% point must therefore move later by π²/(12w), and by symmetry the 25% point moves earlier by the same amount. To this order, half the logarithmic interval between the two is

w_app ≈ w + π²/(12w).  (5)

Since C depends on y/w alone, each derivative brings a factor 1/w, and the error left after the second-order term is of order w⁻³. Numerically, at y = 0 this error fell by a factor 7.9 when w was doubled from 32 to 64, close to the expected 8.

An exact form of (3) that does not use the expansion follows from Fourier analysis. The characteristic function of L is found by closing the contour in the upper half-plane for k > 0, where the pole at z = iw gives

∫ L(z) exp(ikz) dz = 2πi·w exp(−kw)/(π·2iw) = exp(−wk).

That of ξ is Γ(1 + ik), from the moment integral with a = ik. Since z and ξ are independent, their sum W has characteristic function φ(k) = exp(−wk)Γ(1 + ik). The probability that W < x is

p = 1/2 + (1/2)E[sgn(x − W)],

and sgn(a) = (2/π)∫₀^∞ sin(ka) dk/k. The partial sine integrals are bounded, so the average may be taken inside. With E[sin k(x − W)] = −Im[exp(−ikx)φ(k)], this gives

p = 1/2 − (1/π) ∫₀^∞ Im[exp(−ikx − wk)Γ(1 + ik)] dk/k.  (6)

Direct quadrature of (3) and evaluation of (6) agreed to within 10⁻⁷ in p at 61 points between x = −6w and 6w, for each of w = 1, 1.84 and 5.

For a worked example take a metal–ferroelectric–metal capacitor with a 10 nm film, 2Ps = 40 μC/cm², a field of 2 MV/cm and hence 2 V across the film. Let t1 = 1 μs and w10 = 0.8 decade, so w = 0.8 × 2.3026 = 1.842. At t = 10 μs, x = 2.303 and the sharp law gives

p = 1/2 + (1/π) arctan(2.303/1.842) = 0.785,
ΔP = 40 × 0.785 = 31.4 μC/cm².

The 25% and 75% times are 0.16 and 6.3 μs. Reaching 90% takes 290 μs, and the 99% point lies 25 decades after t1. That last figure shows the Lorentzian tail being carried far beyond any useful range; it is not a prediction for a device.

If the same Lorentzian describes mean waiting times, the three expressions give these switched fractions:

t = 0.01 μs: sharp 0.121, shifted 0.137, full 0.151
t = 0.1 μs: sharp 0.215, shifted 0.260, full 0.290
t = 1 μs: sharp 0.500, shifted 0.597, full 0.568
t = 10 μs: sharp 0.785, shifted 0.819, full 0.801
t = 100 μs: sharp 0.879, shifted 0.891, full 0.886

Here "sharp" is C(x), "shifted" is C(x + γ), and "full" is (3). At t1 the sharp law is low by 0.068 in switched fraction, or 2.7 μC/cm². The largest error of the shifted law found on the grid of x just described is 0.035, within the bound of 0.050 from (4). The shifted law is not closer at every time: at 10 μs its error is 0.018, against 0.016 for the sharp law. The shift there raises p by 0.034, while the remaining broadening lowers it by 0.018, so the sharp law gains from a partial cancellation.

Random waiting moves the median to 0.60 μs, compared with t1 exp(−γ) = 0.56 μs. The quartiles give an apparent half-width of 0.95 decade instead of 0.80. The leading estimate (5) predicts an increase of 0.19 decade, while the full average gives 0.15, so w = 1.84 is not yet deep in the large-w regime. An arctangent fitted through the quartiles would here overstate the spread of mean waiting times by about a fifth.

The early tail also needs a physical cutoff. With an assumed attempt time τ0 = 0.1 ps, 3.6% of the Lorentzian weight lies at shorter times. If x0 = ln(τ0/t1), removing this part and renormalizing the sharp law gives, for x > x0,

p_cut = [C(x) − C(x0)]/[1 − C(x0)].

At t1 this is (0.5 − 0.036)/(1 − 0.036) = 0.481, a reduction of 0.019.

These parameters lie in the rough range of hafnium zirconium oxide capacitors about 10 nm thick, but switching times there vary by orders of magnitude with field and preparation, so 1 μs is a chosen operating point. For a square capacitor of side 20 μm in series with 50 Ω, (2) gives a voltage drop of 19 mV at 10 ns, about 1% of the applied 2 V. With the rate from (3) the drop is 29 mV. The RC time of the linear capacitance is 0.53 ns, so the divergence of (2) at still shorter times is cut off by the circuit. By that time (1) has already moved 3.05 μC/cm², of which 1.45 comes from the tail below τ0; with that tail removed it is 1.7 μC/cm², about a third of the linear charge found next. To the extent that switching follows (1) while the voltage is still rising, the film voltage rises more slowly than the RC time suggests and the constant-field assumption fails for the first few nanoseconds. With relative permittivity 30, the linear dielectric charge is 5.3 μC/cm², or 13% of 2Ps, and must be subtracted before (1) is compared with a measured charge. An assumed leakage of 1 mA/cm² adds 0.1 μC/cm² in 100 μs. The field is half of a rough breakdown field of 4 MV/cm; this ratio says nothing about endurance under repeated pulses.

Neglecting growth is also a condition on time. A wall must move at 1 m/s to cross a 10 nm grain in 10 ns. That is 1% of t1, but it equals the whole elapsed time in the first row of the table. At this wall speed the earliest entry could not be trusted, even though growth would hardly affect the median.

Temperature enters through t1 and w. Suppose that waiting is thermally activated, ln τ = ln τ0 + U/(k_B T), with τ0 and the barriers U independent of temperature. The median barrier at 300 K is then k_B T ln(t1/τ0) = 0.417 eV. Because ln(τ/τ0) scales as 1/T in every region, a Lorentzian stays Lorentzian, and both its median distance from ln τ0 and its width are multiplied by 300/358 on heating to 358 K. The median falls from 1 μs to 0.073 μs, and the half-width from 0.80 to 0.67 decade. In this model the field is held fixed during the comparison. The uncut Lorentzian assigns negative barriers to the 3.6% of regions with τ < τ0; with that part removed, the median falls from 1.11 to 0.080 μs and the quartile half-width from 0.76 to 0.64 decade.

A small cell does not follow the smooth average. If N equal regions switch independently, each with probability p, the number switched has variance Np(1 − p), and the switched fraction has standard deviation √[p(1 − p)/N]. A 50 nm square cell with 10 nm grains has N = 25. At t1, with p = 0.568, the scatter between cells is 0.099, or about 4 μC/cm². This exceeds the 0.068 difference between the sharp and full laws, so the switched fraction of one such cell at t1 could not distinguish them reliably.

In a transistor gate the assumption of constant field can fail severely. Consider the ferroelectric, of thickness d_f and permittivity ε_f, in series with an oxide of thickness d_i and permittivity ε_i. At fixed voltage across the pair and fixed charge at their interface, changes in the fields obey

d_f ΔE_f + d_i ΔE_i = 0,
ε0ε_f ΔE_f + ΔP = ε0ε_i ΔE_i.

The first equation gives ΔE_i = −(d_f/d_i)ΔE_f. Inserting this in the second and collecting ΔE_f yields

ΔE_f = −ΔP d_i / [ε0(ε_i d_f + ε_f d_i)].

For d_i = 1 nm and ε_i = 3.9, complete reversal would lower the film field by 6.55 MV/cm, more than three times the initial 2 MV/cm. This balance treats ΔP as laterally uniform, so it gives the area-averaged field. A switched fraction of 0.2/6.55 = 0.03 lowers that average by 10%, but much of the fall lies inside the regions that have already switched. With both outer faces held at fixed potential, a lateral Fourier component of ΔP with wavenumber k lowers the thickness-averaged film field by ΔP_k/{ε0 d_f k[ε_f coth(k d_f) + ε_i coth(k d_i)]}, which reduces to the formula above as k → 0. Summing these components for 10 nm square regions, reversal of a region lowers its own thickness-averaged field by about 3.4 MV/cm, while the field in regions still waiting falls on average by about 3.1p MV/cm. A 10% fall of that average needs p ≈ 0.06, and a larger p for larger regions, whose own share of the fall is greater. The fall is uneven: one switched edge neighbour alone gives 0.5 MV/cm, so at p = 0.03 a share of at least 1 − 0.97⁴ = 0.11 of the waiting regions has already lost more than 10%, while most have lost almost nothing. A lone reversal works against only half of its own fall, 1.7 MV/cm, so it still lowers the electrostatic energy. For a square domain of side s with own fall a(s), however, that energy is proportional to s²[a(s)/2 − 2 MV/cm], which is lowest at s between 8 and 9 nm (wall energy neglected), so growth stops short of a 10 nm region. The mean field in waiting regions also reaches zero at p = 2/3.1 = 0.64. Switching therefore stalls before completion, and (1) with fixed t1 and w does not apply. Charge trapped at the interface can compensate part of ΔP and reduce the fall; the arctangent would then need that compensation to keep the film field nearly constant throughout switching. The estimate also leaves out the voltage dropped in the semiconductor. The figure of 6.55 MV/cm is formal. If interface charge screens a share f of the initial polarization −Ps, the oxide field is [ε0ε_f E_f − (1 − f)Ps]/(ε0ε_i). For a film field of 2 MV/cm this is (30/3.9) × 2 = 15 MV/cm at f = 1, zero at f = 0.73, and −43 MV/cm at f = 0. Complete reversal would change the oxide field by ten times the film change, about 65 MV/cm, so at one end of the swing its magnitude is at least 33 MV/cm. Silicon oxide breaks down at roughly 10–15 MV/cm, so leakage and trapping would change the interface charge before the swing is complete. The main values are given in the numerical output. The mean and variance labelled "ln waiting" there are those of ξ, the logarithm of a wait divided by its own τ; the logarithm of the wait itself includes the Lorentzian spread and has no mean.

Numbers as computed

```
2Ps = 40.0 uC/cm2; field = 2.0 MV/cm
film thickness = 10.0 nm; voltage = 2.00 V
median time t1 = 1.00 us
half-width = 0.80 decade; w = 1.8421 (natural log)
switched fraction: sharp arctan, shifted arctan, full average
 t=   0.01 us: 0.1211 0.1365 0.1512
 t=   0.10 us: 0.2148 0.2604 0.2902
 t=   1.00 us: 0.5000 0.5967 0.5681
 t=  10.00 us: 0.7852 0.8189 0.8007
 t= 100.00 us: 0.8789 0.8913 0.8863
switched polarization (uC/cm2): sharp arctan, full average
 t=   0.01 us: 4.84 6.05
 t=   0.10 us: 8.59 11.61
 t=   1.00 us: 20.00 22.73
 t=  10.00 us: 31.41 32.03
 t= 100.00 us: 35.16 35.45
sharp law 25% time = 0.1585 us
sharp law 75% time = 6.310 us
sharp law 90% time = 289.8 us
sharp law 99% point = 25.46 decades after t1
mean of ln waiting = -0.57722; variance = 1.64493
shifted centre t1*exp(-gamma) = 0.5615 us
full-average median = 0.6046 us
apparent half-width = 0.9528 decade
largest shifted-arctan error on grid = 0.0354
error bound = 0.0501
second-order error ratio, w 32 to 64 = 7.909
attempt time = 0.10 ps; weight below it = 0.0362
fraction at t1 after cutting that tail = 0.4812
capacitor side = 20 um; resistance = 50 ohm
series voltage drop at 10 ns = 19.07 mV
RC time = 0.531 ns
relative permittivity = 30 (film), 3.9 (oxide)
linear dielectric charge = 5.31 uC/cm2
assumed leakage = 1.0 mA/cm2
leakage charge in 100 us = 0.100 uC/cm2
rough breakdown field = 4.0 MV/cm
field/breakdown = 0.50
wall speed for growth in 0.01 t1 = 1.00 m/s
median barrier at 300 K = 0.4167 eV
median time at 358 K = 0.0734 us
half-width at 358 K = 0.6704 decade
cell side = 50 nm; grain = 10 nm; N = 25
fraction scatter at t1: formula 0.0991, sampled 0.0987
oxide = 1.0 nm; full-switch field fall = 6.55 MV/cm
switched fraction that lowers field 10% = 0.0305
```
